# Why spontaneous decay is not exactly exponential: verification in Python

```python
"""
Survival of an excited level coupled to a continuum bounded below.
H = omega0 |e><e| + int w |w><w| dw + int sqrt(J(w)) (|e><w| + h.c.) dw, w >= 0
J(w) = lam * w * exp(-w/cut); Hartree atomic units, hbar = 1.
Result under test, for omega0 > lam*cut (no bound state):
  P(t) = 1 - lam*cut^2*t^2 + ...                at short times,
  A(t) = Z exp(-i zp t) + cut integral          at all t > 0 if 2*pi*lam < 1,
  P(t) -> lam^2 / ((omega0 - lam*cut)^4 t^4)    at long times.
A(t) is the survival amplitude, P = |A|^2, zp the resonance pole, Z its residue.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1, expi, kv

omega0, cut, lam = 0.5, 1.0, 0.1
lam_weak = 1e-7
fs = physical_constants["atomic unit of time"][0] * 1e15

# Composite Gauss grid on the continuum, refined towards the threshold
edges = np.concatenate(([0.0], 0.01 * 2.0 ** -np.arange(30, 0, -1),
                        0.01 * np.arange(1, 4001)))
gx, gw = np.polynomial.legendre.leggauss(20)
half = np.diff(edges) / 2
mid = (edges[1:] + edges[:-1]) / 2
grid = (mid[:, None] + half[:, None] * gx).ravel()
weight = (half[:, None] * gw).ravel()


def spectral_density(w, level, s=1):
    """Energy density of |e> for J = lam*cut*(w/cut)^s*exp(-w/cut)."""
    x = w / cut
    pv = np.exp(-x) * expi(x)
    for n in range(1, s + 1):
        pv = x * pv - math.factorial(n - 1)
    coupling = lam * cut * x**s * np.exp(-x)
    return coupling / ((w - level - lam * cut * pv) ** 2
                       + (np.pi * coupling) ** 2)


rho = spectral_density(grid, omega0)


def amplitude(t, density=rho):
    return np.sum(weight * density * np.exp(-1j * grid * t))


# Moments of the energy distribution against the Hamiltonian's own moments
norm = np.sum(weight * rho)
mean = np.sum(weight * rho * grid)
variance = np.sum(weight * rho * (grid - mean) ** 2)
V = lam * cut**2
assert abs(norm - 1) < 1e-9
assert abs(mean - omega0) < 1e-9
assert abs(variance - V) < 1e-9

# Direct diagonalization of the discretized Hamiltonian
n_modes, w_max = 1400, 30.0
x, wt = np.polynomial.legendre.leggauss(n_modes)
modes = w_max * (x + 1) / 2
g = np.sqrt(lam * modes * np.exp(-modes / cut) * wt * w_max / 2)
H = np.diag(np.concatenate(([omega0], modes)))
H[0, 1:] = g
H[1:, 0] = g
energies, vectors = np.linalg.eigh(H)
population = vectors[0] ** 2


def amplitude_direct(t):
    return np.sum(population * np.exp(-1j * energies * t))


for t in (0.01, 1.0, 10.0, 50.0, 100.0, 150.0):
    assert abs(amplitude_direct(t) - amplitude(t)) < 1e-7

# Quadratic onset, and the bound 1 - P <= V t^2 at every time
t_short = 0.01
onset_ratio = (1 - abs(amplitude_direct(t_short)) ** 2) / (V * t_short**2)
assert abs(onset_ratio - 1) < 1e-3
for t in (0.1, 0.5, 1.0, 2.0, 3.0, 5.0):
    assert 1 - abs(amplitude_direct(t)) ** 2 <= V * t**2


# Resonance pole on the second sheet, and the cut integral
def second_sheet(z, strength):
    """Inverse propagator continued through the cut, and its derivative."""
    q = z / cut
    f = np.exp(-q) * (exp1(-q) + 2j * np.pi)
    value = z - omega0 + strength * cut * (1 + q * f)
    return value, 1 + strength * ((1 - q) * f - 1)


def find_pole(strength):
    z = omega0 - 1j * np.pi * strength * omega0 * np.exp(-omega0 / cut)
    for _ in range(50):
        value, slope = second_sheet(z, strength)
        z = z - value / slope
    value, slope = second_sheet(z, strength)
    assert abs(value) < 1e-13 and z.imag < 0
    return z, 1 / slope


vx, vw = np.polynomial.legendre.leggauss(200)
v = 3.5 * (vx + 1)
u, u_weight = v**2, 3.5 * vw * 2 * v


def cut_amplitude(t, strength):
    z = -1j * u / t
    q = z / cut
    J = strength * z * np.exp(-q)
    first = z - omega0 + strength * cut * (1 + q * np.exp(-q) * exp1(-q))
    second = second_sheet(z, strength)[0]
    return -1j * np.sum(u_weight * np.exp(-u) * J / (first * second)) / t


zp, Z = find_pole(lam)
gamma = -2 * zp.imag
for t in (0.5, 1.0, 5.0, 20.0, 100.0, 200.0, 1000.0):
    total = Z * np.exp(-1j * zp * t) + cut_amplitude(t, lam)
    exact = amplitude(t)
    assert abs(total - exact) < 1e-5 * abs(exact)

# Number of poles in the fourth quadrant from the winding of the phase
R = 15.0
ray = np.linspace(1e-9, R, 6000)
arc = R * np.exp(1j * np.linspace(-np.pi / 2, -1e-9, 6000))
path = np.concatenate((-1j * ray, arc, ray[::-1] - 1e-9j))
phase = np.unwrap(np.angle(second_sheet(path, lam)[0]))
start_end = second_sheet(path[[0, -1]], lam)[0]
closing = np.angle(start_end[0] / start_end[1])
n_poles = (phase[-1] - phase[0] + closing) / (2 * np.pi)
assert abs(n_poles - 1) < 1e-6

# Long-time power law
omega_r = omega0 - lam * cut


def tail(t):
    return lam**2 / (omega_r * t) ** 4


P1000, P2000 = abs(amplitude(1000.0)) ** 2, abs(amplitude(2000.0)) ** 2
exponent = np.log2(P1000 / P2000)
assert abs(exponent - 4) < 0.02
assert abs(P2000 / tail(2000.0) - 1) < 0.01

# A cubic threshold must give an amplitude falling as t^-4
level3, t3 = 1.2, 400.0
rho3 = spectral_density(grid, level3, s=3)
assert abs(np.sum(weight * rho3) - 1) < 1e-8
omega_r3 = level3 - 2 * lam * cut
tail3 = 6 * lam / (cut**2 * omega_r3**2 * t3**4)
cubic_ratio = abs(amplitude(t3, rho3)) / tail3
assert abs(cubic_ratio - 1) < 0.02

# Level below lam*cut: a bound state takes weight out of the continuum
low_level = 0.05


def below_threshold(E):
    q = E / cut
    return E - low_level + lam * cut * (1 + q * np.exp(-q) * exp1(-q))


E_b = brentq(below_threshold, -1.0, -1e-12, xtol=1e-15)
q_b = E_b / cut
Z_b = 1 / (1 + lam * ((1 - q_b) * np.exp(-q_b) * exp1(-q_b) - 1))
continuum_weight = np.sum(weight * spectral_density(grid, low_level))
assert abs(continuum_weight + Z_b - 1) < 1e-8

# Lorentzian on the whole line: exactly exponential
lorentz = quad(lambda e: gamma / np.pi / (e**2 + gamma**2 / 4), 0, np.inf,
               weight="cos", wvar=10.0)[0]
assert abs(lorentz - np.exp(-gamma * 10 / 2)) < 1e-6


# Bounded below but no power law: density ~ exp(-a/w - b*w), a = b = 1
def smooth_threshold(t):
    root = np.sqrt(1 + 1j * t)
    return kv(1, 2 * root) / root / kv(1, 2.0)


lnw = np.linspace(-6, 4, 40001)
w = np.exp(lnw)
shape = w * np.exp(-1 / w - w)
for t in (3.0, 30.0, 100.0):
    numeric = np.sum(shape * np.exp(-1j * w * t)) / np.sum(shape)
    assert abs(numeric / smooth_threshold(t) - 1) < 1e-6


def local_exponent(t):
    up, down = smooth_threshold(1.001 * t), smooth_threshold(t / 1.001)
    return -2 * np.log(abs(up / down)) / (2 * np.log(1.001))


assert abs(local_exponent(1e4) / (np.sqrt(2e4) + 1.5) - 1) < 0.01


# Crossover from the pole term to the cut term
def crossover(strength):
    pole, residue = find_pole(strength)
    rate = -2 * pole.imag

    def log_ratio(n):
        return (np.log(abs(residue)) - n / 2
                - np.log(abs(cut_amplitude(n / rate, strength))))

    n = brentq(log_ratio, 5.0, 400.0)
    return n, rate, abs(residue) ** 2 * np.exp(-n)


n_c, _, P_c = crossover(lam)
n_w, gamma_w, P_w = crossover(lam_weak)
t_w = n_w / gamma_w
tail_w = lam_weak / ((omega0 - lam_weak * cut) * t_w) ** 2
assert abs(abs(cut_amplitude(t_w, lam_weak)) / tail_w - 1) < 1e-5

golden = 2 * np.pi * lam * omega0 * np.exp(-omega0 / cut)
print(f"level omega0 = {omega0} hartree, cutoff = {cut} hartree")
print(f"coupling lambda = {lam}, 2 pi lambda = {2*np.pi*lam:.4f}")
print(f"integral of J/w = {lam*cut:.3f} hartree")
print(f"omega0 - lambda*cutoff = {omega_r:.3f} hartree")
print(f"norm of energy density = {norm:.10f}")
print(f"mean energy = {mean:.8f} hartree")
print(f"energy variance = {variance:.8f} hartree^2")
print(f"1/(energy spread) = {1/np.sqrt(V):.4f} a.u. of time")
print(f"(1-P)/(V t^2) at t = {t_short} a.u.: {onset_ratio:.6f}")
print(f"poles in fourth quadrant = {n_poles:.6f}")
print(f"pole: Re = {zp.real:.6f}, Im = {zp.imag:.6f} hartree")
print(f"pole decay rate Gamma = {gamma:.6f} a.u.")
print(f"golden-rule rate = {golden:.6f} a.u.")
print(f"residue Z = {Z.real:.5f} {Z.imag:+.5f} i, |Z|^2 = {abs(Z)**2:.5f}")
print(f"lifetime 1/Gamma = {1/gamma:.4f} a.u. = {fs/gamma:.5f} fs")
print(f"time Gamma/V = {gamma/V:.4f} a.u.")
print("t (a.u.) | P exact | exp(-Gamma t) | |Z|^2 exp(-Gamma t) | tail law")
for t in (0.1, 0.5, 1, 2, 5, 20, 50, 100, 150, 200, 500, 1000, 2000):
    P, e = abs(amplitude(t)) ** 2, np.exp(-gamma * t)
    last = f"{tail(t):.4e}" if t >= 50 else "-"
    print(f"{t:6} | {P:.6e} | {e:.4e} | {abs(Z)**2*e:.4e} | {last}")
print(f"local power of P, t = 1000 to 2000 a.u.: {exponent:.5f}")
print(f"P/tail law at t = 2000 a.u.: {P2000/tail(2000.0):.5f}")
print(f"crossover: {n_c:.3f} lifetimes = {n_c/gamma:.2f} a.u.")
print(f"crossover time = {n_c/gamma*fs:.4f} fs")
print(f"pole population at crossover = {P_c:.3e}")
print(f"weak coupling lambda = {lam_weak:.0e}: Gamma = {gamma_w:.4e} a.u.")
print(f"weak lifetime = {fs/gamma_w*1e-6:.4f} ns")
print(f"weak crossover = {n_w:.2f} lifetimes = {t_w*fs*1e-6:.3f} ns")
print(f"weak pole population at crossover = {P_w:.2e}")
print(f"cubic threshold: omega0 = {level3} hartree, t = {t3:.0f} a.u.")
print(f"cubic threshold: |A|/(t^-4 law) = {cubic_ratio:.5f}")
print(f"bound-state case: omega0 = {low_level} hartree, E_b = {E_b:.6f} hartree")
print(f"bound weight = {Z_b:.5f}, continuum weight = {continuum_weight:.5f}")
print(f"bound-state plateau of P = {Z_b**2:.5f}")
print("counterexample a = 1 hartree, b = 1 hartree^-1:")
for t in (1e2, 1e3, 1e4):
    print(f"  local power of P at t = {t:.0f} a.u.: {local_exponent(t):.3f}")
print("OK")
```

Printed output:

```
level omega0 = 0.5 hartree, cutoff = 1.0 hartree
coupling lambda = 0.1, 2 pi lambda = 0.6283
integral of J/w = 0.100 hartree
omega0 - lambda*cutoff = 0.400 hartree
norm of energy density = 1.0000000000
mean energy = 0.50000000 hartree
energy variance = 0.10000000 hartree^2
1/(energy spread) = 3.1623 a.u. of time
(1-P)/(V t^2) at t = 0.01 a.u.: 0.999961
poles in fourth quadrant = 1.000000
pole: Re = 0.388833, Im = -0.094123 hartree
pole decay rate Gamma = 0.188246 a.u.
golden-rule rate = 0.190547 a.u.
residue Z = 1.13154 -0.18553 i, |Z|^2 = 1.31482
lifetime 1/Gamma = 5.3122 a.u. = 0.12850 fs
time Gamma/V = 1.8825 a.u.
t (a.u.) | P exact | exp(-Gamma t) | |Z|^2 exp(-Gamma t) | tail law
   0.1 | 9.990039e-01 | 9.8135e-01 | 1.2903e+00 | -
   0.5 | 9.771071e-01 | 9.1017e-01 | 1.1967e+00 | -
     1 | 9.247277e-01 | 8.2841e-01 | 1.0892e+00 | -
     2 | 8.030246e-01 | 6.8627e-01 | 9.0231e-01 | -
     5 | 5.020931e-01 | 3.9015e-01 | 5.1297e-01 | -
    20 | 3.027835e-02 | 2.3170e-02 | 3.0464e-02 | -
    50 | 1.030449e-04 | 8.1714e-05 | 1.0744e-04 | 6.2500e-08
   100 | 8.855879e-09 | 6.6772e-09 | 8.7793e-09 | 3.9063e-09
   150 | 7.968786e-10 | 5.4562e-13 | 7.1739e-13 | 7.7160e-10
   200 | 2.472041e-10 | 4.4585e-17 | 5.8621e-17 | 2.4414e-10
   500 | 6.284798e-12 | 1.3273e-41 | 1.7452e-41 | 6.2500e-12
  1000 | 3.917751e-13 | 1.7618e-82 | 2.3164e-82 | 3.9063e-13
  2000 | 2.445109e-14 | 3.1038e-164 | 4.0809e-164 | 2.4414e-14
local power of P, t = 1000 to 2000 a.u.: 4.00206
P/tail law at t = 2000 a.u.: 1.00152
crossover: 19.825 lifetimes = 105.31 a.u.
crossover time = 2.5474 fs
pole population at crossover = 3.229e-09
weak coupling lambda = 1e-07: Gamma = 1.9055e-07 a.u.
weak lifetime = 0.1269 ns
weak crossover = 110.16 lifetimes = 13.985 ns
weak pole population at crossover = 1.43e-48
cubic threshold: omega0 = 1.2 hartree, t = 400 a.u.
cubic threshold: |A|/(t^-4 law) = 1.00124
bound-state case: omega0 = 0.05 hartree, E_b = -0.039024 hartree
bound weight = 0.83876, continuum weight = 0.16124
bound-state plateau of P = 0.70351
counterexample a = 1 hartree, b = 1 hartree^-1:
  local power of P at t = 100 a.u.: 15.584
  local power of P at t = 1000 a.u.: 46.203
  local power of P at t = 10000 a.u.: 142.916
OK
```
